# Steric saturation of ligands on spheres and in cylindrical pores: a numerical check

```python
# Result under test: blocking groups whose centres lie at height h above a
# substrate of radius R saturate, per substrate area and relative to a flat
# substrate, at (1 + h/R)^2 outside a sphere and 1 - h/R inside a pore.
# Groups are hard spheres of diameter d, placed at random and never moved.
# rho is the radius of the surface that holds the centres: R + h or R - h.
# Lengths are in nm, areal densities in 1/nm^2.
import numpy as np
from scipy.spatial import cKDTree
from scipy.integrate import quad
from scipy.constants import k as boltzmann, e as charge

rng = np.random.default_rng(20)
d, h, R = 0.40, 0.30, 5.0
site_density, temperature, stiffness = 8.0, 500.0, 1.0
height_error = 0.05
flat_side, pore_length = 19.0, 12.0
FAR = 100.0  # box length along directions that are not periodic


# ---------- area factor of a surface shifted along its normal ----------
def normal_and_area(surface, u, v, step=1e-4):
    along_u = (surface(u + step, v) - surface(u - step, v)) / (2 * step)
    along_v = (surface(u, v + step) - surface(u, v - step)) / (2 * step)
    cross = np.cross(along_u, along_v)
    size = np.linalg.norm(cross)
    return cross / size, size


def measured_factor(surface, u, v, shift):
    def shifted(a, b):
        return surface(a, b) + shift * normal_and_area(surface, a, b)[0]
    return normal_and_area(shifted, u, v)[1] / normal_and_area(surface, u, v)[1]


def sphere_map(t, p):
    return R * np.array([np.sin(t) * np.cos(p), np.sin(t) * np.sin(p), np.cos(t)])


def cylinder_map(p, z):
    return np.array([R * np.cos(p), R * np.sin(p), z])


tube, ring = 2.0, 6.0


def torus_map(p, t):
    arm = ring + tube * np.cos(t)
    return np.array([arm * np.cos(p), arm * np.sin(p), tube * np.sin(t)])


sphere_factor = (1 + h / R) ** 2
pore_factor = 1 - h / R
sphere_measured = measured_factor(sphere_map, 1.1, 0.4, h)
pore_measured = measured_factor(cylinder_map, 0.7, 0.2, -h)
angle = 2.5  # on the inner, saddle-shaped side of the torus
torus_measured = measured_factor(torus_map, 0.3, angle, h)
torus_factor = (1 + h / tube) * (
    1 + h * np.cos(angle) / (ring + tube * np.cos(angle)))
assert abs(sphere_measured - sphere_factor) < 1e-6
assert abs(pore_measured - pore_factor) < 1e-6
assert abs(torus_measured - torus_factor) < 1e-6


# ---------- area that one group closes to the centres of others ----------
def sphere_exclusion(rho):
    edge = 2 * np.arcsin(d / (2 * rho))
    return quad(lambda t: 2 * np.pi * rho**2 * np.sin(t), 0, edge)[0]


def cylinder_exclusion(rho):
    # the substitution chord = d*sin(q) removes the square-root endpoint
    def integrand(q):
        return 4 * d**2 * np.cos(q)**2 / np.sqrt(
            1 - (d * np.sin(q) / (2 * rho))**2)
    return quad(integrand, 0, np.pi / 2)[0]


flat_exclusion = np.pi * d**2
assert abs(sphere_exclusion(R + h) / flat_exclusion - 1) < 1e-9
cylinder_excess = cylinder_exclusion(R - h) / flat_exclusion - 1
cylinder_excess_formula = d**2 / (32 * (R - h)**2)
assert abs(cylinder_excess / cylinder_excess_formula - 1) < 0.01


# ---------- random filling on three kinds of surface ----------
# Parameters u, v in [0, 1) are chosen so that equal cells have equal area.
# size: (side, side) for flat, (rho, length) for pore, (rho, 0) for sphere.
def area_of(shape, size):
    if shape == "flat":
        return size[0] * size[1]
    if shape == "pore":
        return 2 * np.pi * size[0] * size[1]
    return 4 * np.pi * size[0]**2


def box_of(shape, size):
    if shape == "flat":
        return [size[0], size[1], FAR]
    if shape == "pore":
        return [FAR, FAR, size[1]]
    return [FAR, FAR, FAR]


def place(shape, size, u, v):
    u, v = np.clip(u, 0, 1 - 1e-12), np.clip(v, 0, 1 - 1e-12)
    if shape == "flat":
        return np.column_stack([size[0] * u, size[1] * v, np.ones_like(u)])
    rho, turn = size[0], 2 * np.pi * u
    middle = FAR / 2
    if shape == "pore":
        return np.column_stack([middle + rho * np.cos(turn),
                                middle + rho * np.sin(turn), size[1] * v])
    height = 1 - 2 * v
    ringsize = np.sqrt(np.maximum(0, 1 - height**2))
    return np.column_stack([middle + rho * ringsize * np.cos(turn),
                            middle + rho * ringsize * np.sin(turn),
                            middle + rho * height])


def reach(shape, size, v, width):
    # upper bound on the distance from a cell's centre to any point in it
    if shape == "flat":
        return np.full_like(v, (size[0] + size[1]) * width / 2)
    if shape == "pore":
        return np.full_like(v, (2 * np.pi * size[0] + size[1]) * width / 2)
    low = np.arccos(np.clip(1 - 2 * (v - width / 2), -1, 1))
    high = np.arccos(np.clip(1 - 2 * (v + width / 2), -1, 1))
    mid = np.arccos(np.clip(1 - 2 * v, -1, 1))
    widest = np.where((low < np.pi / 2) & (high > np.pi / 2), 1.0,
                      np.maximum(np.sin(low), np.sin(high)))
    return size[0] * (np.maximum(mid - low, high - mid) + np.pi * width * widest)


def first_come(points, box):
    # accept points in order, each one blocking all others closer than d
    tree = cKDTree(points, boxsize=box)
    blocked = np.zeros(len(points), dtype=bool)
    kept = []
    for i in range(len(points)):
        if not blocked[i]:
            kept.append(i)
            blocked[tree.query_ball_point(points[i], d)] = True
    return points[kept]


def saturate(shape, size):
    # Tries fall only in cells not yet proved blocked. The run ends when no
    # such cell is left, so that no further group can fit anywhere.
    box = box_of(shape, size)
    count = int(np.ceil(np.sqrt(area_of(shape, size) / 0.03)))
    width = 1.0 / count
    line = (np.arange(count) + 0.5) * width
    u, v = [grid.ravel() for grid in np.meshgrid(line, line)]
    centres = np.empty((0, 3))
    for _ in range(45):
        pick = rng.integers(len(u), size=len(u))
        tries = place(shape, size,
                      u[pick] + width * (rng.random(len(u)) - 0.5),
                      v[pick] + width * (rng.random(len(u)) - 0.5))
        if len(centres):
            tree = cKDTree(centres, boxsize=box)
            gap = tree.query(tries, distance_upper_bound=d)[0]
            tries = tries[gap >= d]
        if len(tries):
            centres = np.vstack([centres, first_come(tries, box)])
        tree = cKDTree(centres, boxsize=box)
        gap = tree.query(place(shape, size, u, v), distance_upper_bound=d)[0]
        still_open = gap + reach(shape, size, v, width) >= d
        u, v = u[still_open], v[still_open]
        if len(u) == 0:
            return len(centres)
        q = width / 4
        u, v = (np.concatenate([u - q, u - q, u + q, u + q]),
                np.concatenate([v - q, v + q, v - q, v + q]))
        width /= 2
    raise AssertionError("saturation was not reached")


def mean_and_error(values):
    values = np.asarray(values, dtype=float)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def ratio_and_error(top, bottom):
    ratio = top[0] / bottom[0]
    return ratio, ratio * np.hypot(top[1] / top[0], bottom[1] / bottom[0])


flat_size = (flat_side, flat_side)
sphere_size = (R + h, 0.0)
pore_size = (R - h, pore_length)
flat_area = flat_side**2
sphere_area = 4 * np.pi * R**2            # substrate areas, not centre areas
pore_area = 2 * np.pi * R * pore_length
runs = 6
flat = mean_and_error([saturate("flat", flat_size) / flat_area
                       for _ in range(runs)])
sphere = mean_and_error([saturate("sphere", sphere_size) / sphere_area
                         for _ in range(runs)])
pore = mean_and_error([saturate("pore", pore_size) / pore_area
                       for _ in range(runs)])
sphere_ratio = ratio_and_error(sphere, flat)
pore_ratio = ratio_and_error(pore, flat)
# 0.015 is about four standard errors of a ratio for these sample sizes
assert abs(sphere_ratio[0] - sphere_factor) < 0.015
assert abs(pore_ratio[0] - pore_factor) < 0.015

# ---------- shift of the centre density under strong curvature ----------
small_rho = 1.0
small_sphere = mean_and_error([
    saturate("sphere", (small_rho, 0.0)) / (4 * np.pi * small_rho**2)
    for _ in range(50)])
small_pore = mean_and_error([
    saturate("pore", (small_rho, pore_length))
    / (2 * np.pi * small_rho * pore_length) for _ in range(10)])
sphere_shift = ratio_and_error(small_sphere, flat)
pore_shift = ratio_and_error(small_pore, flat)
second_order = (d / small_rho)**2
assert abs(sphere_shift[0] - 1) < second_order
assert abs(pore_shift[0] - 1) < second_order


# ---------- finite number of random sites, each tried once ----------
def with_sites(shape, size, substrate_area, density, repeats=24):
    number = int(round(density * substrate_area))
    results = []
    for _ in range(repeats):
        points = place(shape, size, rng.random(number), rng.random(number))
        results.append(len(first_come(points, box_of(shape, size)))
                       / substrate_area)
    return mean_and_error(results)


flat_sites = with_sites("flat", flat_size, flat_area, site_density)
sphere_sites = with_sites("sphere", sphere_size, sphere_area, site_density)
pore_sites = with_sites("pore", pore_size, pore_area, site_density)
flat_thinned = with_sites("flat", flat_size, flat_area,
                          site_density / sphere_factor)
flat_crowded = with_sites("flat", flat_size, flat_area,
                          site_density / pore_factor)
sphere_sites_formula = sphere_factor * flat_thinned[0]
pore_sites_formula = pore_factor * flat_crowded[0]
# 0.02 is about four standard errors for these sample sizes
assert abs(sphere_sites[0] / sphere_sites_formula - 1) < 0.02
assert abs(pore_sites[0] / pore_sites_formula - 1) < 0.02
sphere_sites_ratio = ratio_and_error(sphere_sites, flat_sites)
pore_sites_ratio = ratio_and_error(pore_sites, flat_sites)
assert 1 < sphere_sites_ratio[0] < sphere_factor
# So few sites that nearly every one is used. The density follows from a
# whole number of sites, so that no rounding enters the fraction used.
few_sites = 6
few = few_sites / sphere_area
scarce = with_sites("sphere", sphere_size, sphere_area, few, 400)
fraction_used = scarce[0] / few
fraction_formula = 1 - (few_sites - 1) * flat_exclusion / (
    2 * area_of("sphere", sphere_size))
assert abs(fraction_used - 1) < 0.03
# 0.006 is about five standard errors for 400 repeats
assert abs(fraction_used - fraction_formula) < 0.006

# ---------- height uncertainty and thermal leaning ----------
height_effect_sphere = (1 + (h + height_error) / R)**2 - sphere_factor
height_effect_pore = height_error / R
thermal_energy = boltzmann * temperature / charge


def lean_weight(a):
    return np.sin(a) * np.exp(-stiffness * a**2 / (2 * thermal_energy))


lean = (quad(lambda a: (1 - np.cos(a)) * lean_weight(a), 0, np.pi / 2)[0]
        / quad(lean_weight, 0, np.pi / 2)[0])
assert abs(lean / (thermal_energy / stiffness) - 1) < 0.1
lean_drop = h * lean
lean_effect_sphere = sphere_factor - (1 + (h - lean_drop) / R)**2
lean_effect_pore = lean_drop / R

print(f"group diameter d = {d:.2f} nm")
print(f"height of centres h = {h:.2f} nm")
print(f"substrate radius R = {R:.1f} nm")
print(f"h/R = {h / R:.3f}")
print(f"area factor, sphere: formula {sphere_factor:.4f}, "
      f"measured {sphere_measured:.4f}")
print(f"area factor, pore: formula {pore_factor:.4f}, "
      f"measured {pore_measured:.4f}")
print(f"first-order factor, sphere = {1 + 2 * h / R:.4f}")
print(f"torus: tube radius {tube:.1f} nm, ring radius {ring:.1f} nm, "
      f"angle {angle:.1f} rad")
print(f"area factor, torus: formula {torus_factor:.4f}, "
      f"measured {torus_measured:.4f}")
print(f"excluded area, flat = {flat_exclusion:.4f} nm^2")
print(f"excluded area, sphere = {sphere_exclusion(R + h):.4f} nm^2")
print(f"relative excess of excluded area, pore: measured "
      f"{cylinder_excess:.3e}, formula {cylinder_excess_formula:.3e}")
print(f"saturated runs per surface = {runs}")
print(f"flat capacity = {flat[0]:.3f} +- {flat[1]:.3f} per nm^2")
print(f"flat covered fraction = {flat[0] * np.pi * d**2 / 4:.4f}")
print(f"sphere capacity = {sphere[0]:.3f} +- {sphere[1]:.3f} per nm^2")
print(f"pore capacity = {pore[0]:.3f} +- {pore[1]:.3f} per nm^2")
print(f"sphere/flat, simulated = {sphere_ratio[0]:.4f} +- {sphere_ratio[1]:.4f}")
print(f"pore/flat, simulated = {pore_ratio[0]:.4f} +- {pore_ratio[1]:.4f}")
print(f"groups on one sphere, simulated mean = {sphere[0] * sphere_area:.0f}")
print(f"strong curvature: rho = {small_rho:.1f} nm, "
      f"(d/rho)^2 = {second_order:.3f}")
print(f"centre density/flat, small sphere = {sphere_shift[0]:.4f} "
      f"+- {sphere_shift[1]:.4f}")
print(f"centre density/flat, small pore = {pore_shift[0]:.4f} "
      f"+- {pore_shift[1]:.4f}")
print(f"(d/rho)^2 in the example: sphere {(d / (R + h))**2:.4f}, "
      f"pore {(d / (R - h))**2:.4f}")
print(f"site density = {site_density:.1f} per nm^2")
print(f"flat capacity with these sites = {flat_sites[0]:.3f} "
      f"+- {flat_sites[1]:.3f} per nm^2")
print(f"sphere capacity with these sites: simulated {sphere_sites[0]:.3f}, "
      f"formula {sphere_sites_formula:.3f} per nm^2")
print(f"pore capacity with these sites: simulated {pore_sites[0]:.3f}, "
      f"formula {pore_sites_formula:.3f} per nm^2")
print(f"sphere/flat with these sites = {sphere_sites_ratio[0]:.4f} "
      f"+- {sphere_sites_ratio[1]:.4f}")
print(f"pore/flat with these sites = {pore_sites_ratio[0]:.4f} "
      f"+- {pore_sites_ratio[1]:.4f}")
print(f"scarce sites on the sphere: {few_sites} sites, {few:.4f} per nm^2")
print(f"fraction of scarce sites used: simulated {fraction_used:.4f}, "
      f"formula {fraction_formula:.4f}")
print(f"height uncertainty = {height_error:.2f} nm")
print(f"its effect on the factor: sphere {height_effect_sphere:.4f}, "
      f"pore {height_effect_pore:.4f}")
print(f"temperature = {temperature:.0f} K, kT = {thermal_energy:.4f} eV")
print(f"bending stiffness = {stiffness:.1f} eV/rad^2")
print(f"mean height lost by leaning = {lean_drop:.4f} nm")
print(f"its effect on the factor: sphere {lean_effect_sphere:.4f}, "
      f"pore {lean_effect_pore:.4f}")
print("done: every assertion held")
```

Output:

```
group diameter d = 0.40 nm
height of centres h = 0.30 nm
substrate radius R = 5.0 nm
h/R = 0.060
area factor, sphere: formula 1.1236, measured 1.1236
area factor, pore: formula 0.9400, measured 0.9400
first-order factor, sphere = 1.1200
torus: tube radius 2.0 nm, ring radius 6.0 nm, angle 2.5 rad
area factor, torus: formula 1.0872, measured 1.0872
excluded area, flat = 0.5027 nm^2
excluded area, sphere = 0.5027 nm^2
relative excess of excluded area, pore: measured 2.265e-04, formula 2.263e-04
saturated runs per surface = 6
flat capacity = 4.343 +- 0.009 per nm^2
flat covered fraction = 0.5458
sphere capacity = 4.888 +- 0.015 per nm^2
pore capacity = 4.088 +- 0.012 per nm^2
sphere/flat, simulated = 1.1253 +- 0.0041
pore/flat, simulated = 0.9411 +- 0.0033
groups on one sphere, simulated mean = 1536
strong curvature: rho = 1.0 nm, (d/rho)^2 = 0.160
centre density/flat, small sphere = 0.9941 +- 0.0048
centre density/flat, small pore = 0.9939 +- 0.0049
(d/rho)^2 in the example: sphere 0.0057, pore 0.0072
site density = 8.0 per nm^2
flat capacity with these sites = 2.602 +- 0.008 per nm^2
sphere capacity with these sites: simulated 2.794, formula 2.790 per nm^2
pore capacity with these sites: simulated 2.488, formula 2.488 per nm^2
sphere/flat with these sites = 1.0738 +- 0.0043
pore/flat with these sites = 0.9560 +- 0.0037
scarce sites on the sphere: 6 sites, 0.0191 per nm^2
fraction of scarce sites used: simulated 0.9983, formula 0.9964
height uncertainty = 0.05 nm
its effect on the factor: sphere 0.0213, pore 0.0100
temperature = 500 K, kT = 0.0431 eV
bending stiffness = 1.0 eV/rad^2
mean height lost by leaning = 0.0126 nm
its effect on the factor: sphere 0.0053, pore 0.0025
done: every assertion held
```
